# Rotor constants from three high-$J$ levels

## The data

I model H₂O as a rigid rotor, $\hat H=AJ_a^2+BJ_b^2+CJ_c^2$ with $A>B>C$, set $\hbar=1$ and quote energies as wavenumbers. Reversing the signs of the body-fixed components gives them ordinary spin commutators and leaves $\hat H$ unchanged.

I want $A,B,C$ from three levels with angular momentum $j=30$. The readings are made for this exercise, so the constants will be the model's. Each has an independent standard error $s=1$ cm⁻¹, rounding included.

| $i$ | axis | $k$ | $E_i$ (cm⁻¹) |
|---|---|---|---|
| 1 | $c$ | 1 | 9697 |
| 2 | $c$ | 5 | 11684 |
| 3 | $a$ | 1 | 24136 |

The angular momentum circles the listed axis. I leave out tunnelling between the two ends of an axis, so each level is a doublet. The label $k=0,1,\dots$ counts doublets from the bottom of the multiplet for $c$ and from the top for $a$.

## The propagator

Let $|z\rangle=e^{zJ_+}|j,-j\rangle$, let $H=\langle z|\hat H|z\rangle/\langle z|z\rangle$ be the Q symbol, and put $g=(1+\bar zz)^2/2j$. My premise is the large-$j$ Solari–Kochetov formula for $K=\langle z_f|e^{-i\hat HT}|z_i\rangle$:

$$K=\left[\frac{(1+z_f^*z(T))(1+\bar z(0)z_i)}{2j}\frac{\partial^2S}{\partial z_i\,\partial z_f^*}\right]^{1/2}\exp\left(S+\frac i2\int_0^T\phi\,dt\right),$$

$$S=j\ln\left[(1+z_f^*z(T))(1+\bar z(0)z_i)\right]+\int_0^T\left[j\frac{z\dot{\bar z}-\bar z\dot z}{1+\bar zz}-iH\right]dt,$$

$$\phi=\tfrac12\left[\partial_{\bar z}(g\,\partial_zH)+\partial_z(g\,\partial_{\bar z}H)\right].$$

The path obeys $\dot z=-ig\,\partial_{\bar z}H$ and $\dot{\bar z}=ig\,\partial_zH$, with $z(0)=z_i$ and $\bar z(T)=z_f^*$. The variables $z,\bar z$ are independent, and the root is continued from 1 at $T=0$.

I check the signs on $\hat H=wJ_z$, for which $H=wj(\bar zz-1)/(\bar zz+1)$ and $\phi=w$. With $u=z_f^*z_ie^{-iwT}$, the action is $S=2j\ln(1+u)+iwjT$. The root equals $e^{-iwT/2}$, and the $\phi$ term cancels it. What remains, $K=e^{iwjT}(1+u)^{2j}$, is the exact binomial sum over the eigenstates of $J_z$.

## The quantisation rule

Stationary phase in the trace of $K$, Fourier transformed to energy $E$, selects periodic orbits with $H=E$. I take real orbits away from the separatrix, circling a minimum of $H$ placed at $z=0$; for the $a$ axis I use $-\hat H$. An orbit encloses the solid angle

$$\Omega=\oint\frac{i(\bar z\dot z-z\dot{\bar z})}{1+\bar zz}\,dt$$

and has period $\tau=j\,d\Omega/dE$. The normalisation of the states cancels the logarithm in $S$. Each circuit then supplies the phase $j\Omega+\frac12\oint\phi\,dt$ and, from the root, the Maslov factor $-1$. Repeated circuits add in phase when

$$j\Omega+\tfrac12\oint\phi\,dt=(2k+1)\pi .$$

Expanding the derivatives in $\phi$ and using the equations of motion, I get

$$\phi=\frac{\nabla^2H}{2j}+\frac{i(\bar z\dot z-z\dot{\bar z})}{1+\bar zz},$$

where $\nabla^2=(1+\bar zz)^2\partial_z\partial_{\bar z}$ is the Laplacian on the unit sphere.

For the rotor, with $\mathbf n=\langle\mathbf J\rangle/j$ and $\sigma=A+B+C$,

$$H=j(j-\tfrac12)h+\tfrac12j\sigma,\qquad h=An_a^2+Bn_b^2+Cn_c^2 .$$

Since $\nabla^2h=2\sigma-6h$ is constant along an orbit, the rule becomes

$$L\Omega+\frac{\nabla^2H}{4}\frac{d\Omega}{dE}=(2k+1)\pi,\qquad L=j+\tfrac12 .$$

To first order in $1/j$, the second term shifts the energy argument of $\Omega$ by $\nabla^2H/4j$. If $\varepsilon$ is the value of $h$ on the orbit with $L\Omega=(2k+1)\pi$, then

$$E=H-\frac{\nabla^2H}{4j}=L^2\varepsilon-\varepsilon+\frac\sigma4 .$$

I keep the orders $j^2$ and $j$, so $E=L^2\varepsilon$.

Let $P$ be the constant of the circled axis, $P',P''$ the other two, $\psi$ the azimuth and $D=P'\cos^2\psi+P''\sin^2\psi$. On the orbit, $\varepsilon=Pn_P^2+D(1-n_P^2)$, so

$$\int_0^{2\pi}\left[1-\sqrt{\frac{D-E/L^2}{D-P}}\right]d\psi=\frac{(2k+1)\pi}{L}.$$

## Inversion and errors

I solve the three conditions for $C$, $B$ and $A$ in turn and repeat until they converge:

$$A=27.397,\qquad B=14.590,\qquad C=9.515\quad\text{cm}^{-1}.$$

The values $E_i/L^2$ are 10.42, 12.56 and 25.95 cm⁻¹. The first two lie below the separatrix $h=B$ and the third lies above it, as the labels require.

To carry errors through, I vary $\mathbf p=(A,B,C)$ in the orbit equation at fixed $\psi$:

$$\delta\varepsilon=\sum_\alpha n_\alpha^2\,\delta p_\alpha-2n_P(D-P)\,\delta n_P .$$

Fixed $\Omega$ requires $\int\delta n_P\,d\psi=0$. Dividing by $n_P(D-P)$ and integrating therefore gives

$$\delta E_i=L^2\sum_\alpha M_{i\alpha}\,\delta p_\alpha,\qquad M_{i\alpha}=\langle n_\alpha^2\rangle_i ,$$

where the average over $\psi$ has the weight $[(D-\varepsilon)(D-P)]^{-1/2}$. At the solution,

$$M=\begin{pmatrix} 0.025 & 0.091 & 0.884 \\ 0.077 & 0.327 & 0.595 \\ 0.903 & 0.057 & 0.040 \end{pmatrix}.$$

With $G=M^{-1}/L^2$ I have $\delta\mathbf p=G\,\delta\mathbf E$, so independent errors give the covariance $s^2GG^{\mathsf T}$. The standard errors of $A,B,C$ are 0.0012, 0.0049 and 0.0016 cm⁻¹. The constant $B$ is the least well determined, and its correlation coefficient with $C$ is -0.76.

## Systematic shifts

Deleting $\phi$ would give $j\Omega=(2k+1)\pi$ and $E=j(j-\frac12)\varepsilon+\frac12j\sigma$. At the inferred constants, this moves the three levels by $\boldsymbol\Delta=(314,\ 243,\ -422)$ cm⁻¹. The linear estimate $-G\boldsymbol\Delta$ of the resulting bias in $A,B,C$ is $(0.54,\ -0.25,\ -0.37)$ cm⁻¹, more than ten standard errors in each.

To measure what my own truncation costs, I diagonalise $\hat H$ in the $2j+1$ states at the inferred constants. The readings exceed the doublet means by $\mathbf r=(5.3,\ 5.9,\ 3.0)$ cm⁻¹. The correction $G\mathbf r=(0.0028,\ 0.0087,\ 0.0055)$ cm⁻¹ exceeds the standard error in each constant, so I apply it:

$$A=27.3999\pm0.0012,\qquad B=14.5989\pm0.0049,\qquad C=9.5206\pm0.0016\quad\text{cm}^{-1}.$$

A second diagonalisation with these constants returns all three readings to within their rounding.